# Silica's vibrational density from velocity correlations and the dynamical matrix

## Result

Let $N$ atoms of masses $m_i$ move classically about a stable minimum of the potential energy $V$, in a periodic cell of fixed shape and with no total momentum. There are then $M=3N-3$ vibrations. In the algebra $\hbar=k_B=1$. The mass-weighted velocity correlation satisfies

$$
C(t)=\sum_i m_i\langle\mathbf v_i(t)\cdot\mathbf v_i(0)\rangle,\qquad
\lim_{T\to0}\frac{C(t)}{T}=\sum_{k=1}^{M}\cos\omega_k t
\tag{1}
$$

at any fixed time $t$. The $\omega_k^2$ are the nonzero eigenvalues of the dynamical matrix $D=m^{-1/2}V''m^{-1/2}$, where $V''$ holds the second derivatives at the minimum. A windowed cosine transform gives the density of states with each line broadened to width $\sigma$:

$$
g_\sigma(\omega)=\frac{2}{\pi T}\int_0^\infty C(t)\,e^{-\sigma^2t^2/2}\cos\omega t\,dt .
\tag{2}
$$

The limit belongs to classical mechanics. A real solid at low temperature keeps its zero-point motion, which is treated below.

## Derivation

Collect the displacements $u$ into $y=m^{1/2}u$ and set $w=\dot y$. To second order $V=V_0+\tfrac12y^TDy$, so $\ddot y=-Dy$. On the space without translations, where $D$ is positive, the solution is

$$
y(t)=\cos(\sqrt D\,t)\,y_0+D^{-1/2}\sin(\sqrt D\,t)\,w_0 ,
$$
$$
w(t)=\cos(\sqrt D\,t)\,w_0-\sqrt D\,\sin(\sqrt D\,t)\,y_0 .
$$

Since $m_i\mathbf v_i\cdot\mathbf v_i'$ summed over atoms is $w\cdot w'$, the correlation is $\langle w(t)\cdot w_0\rangle$. In the canonical ensemble velocities are independent of positions and have zero mean, so the term with $y_0$ vanishes. The velocities also obey $\langle w_0w_0^T\rangle=TP$, where $P$ projects out translations. Hence

$$
C(t)=\mathrm{Tr}\left[\cos(\sqrt D\,t)\langle w_0w_0^T\rangle\right]
=T\,\mathrm{Tr}\left[P\cos(\sqrt D\,t)\right]=T\sum_k\cos\omega_kt .
$$

Anharmonic terms change $C/T$ at order $T$. To see this, write $y=\sqrt T\,\eta$. Cubic terms of $V$ then enter the motion and the Boltzmann weight with a factor $\sqrt T$, and quartic terms with a factor $T$. The contribution of order $\sqrt T$ is odd under reversal of all starting displacements and velocities, so it averages to zero.

The limit is not uniform in time. A frequency shift $\delta\omega\propto T$ builds up a phase $t\,\delta\omega$, so a finer resolution, which needs a longer run, also needs a lower temperature.

For the transform, use $\cos\omega_kt\cos\omega t=\tfrac12[\cos(\omega-\omega_k)t+\cos(\omega+\omega_k)t]$ and

$$
\int_0^\infty e^{-\sigma^2t^2/2}\cos at\,dt=\frac1\sigma\sqrt{\frac\pi2}\,e^{-a^2/2\sigma^2}.
$$

The prefactor is $\frac2\pi\cdot\frac12\cdot\frac1\sigma\sqrt{\frac\pi2}=\frac1{\sigma\sqrt{2\pi}}$, so

$$
g_\sigma(\omega)=\sum_k\frac{e^{-(\omega-\omega_k)^2/2\sigma^2}+e^{-(\omega+\omega_k)^2/2\sigma^2}}{\sigma\sqrt{2\pi}} .
$$

The mirror lines at $-\omega_k$ return the part of each Gaussian that spills below zero. The area over $\omega>0$ is therefore $M$.

**Mass weighting.** Without the masses, the same steps give $T\,\mathrm{Tr}[P m^{-1}\cos(\sqrt D\,t)]$. Mode $k$, with normalized eigenvector $e_k$, then has weight $\sum_i|\mathbf e_{ki}|^2/m_i$ instead of one. In silica a pure oxygen motion would count $28.09/16.00=1.76$ times as much as a pure silicon motion.

## Sampling the velocities

**One trajectory is not enough.** In a harmonic run, mode $k$ has velocity $A_k\cos(\omega_kt+\varphi_k)$ and keeps its energy $E_k=A_k^2/2$. Because the eigenvectors are orthogonal, the sum over atoms contains no products of different modes. The average over time origins is

$$
\overline{w(t_0+t)\cdot w(t_0)}=\sum_k\tfrac12A_k^2\cos\omega_kt=\sum_kE_k\cos\omega_kt .
$$

The peaks stand at the right places but have the areas $E_k$, not $T$. Lengthening the run does not help, since harmonic modes exchange no energy. Canonical starts give each $E_k$ an exponential distribution, whose standard deviation equals its mean. With $R$ independent starts the relative error of the area contributed by one mode is therefore $1/\sqrt R$.

**A complete set of launches.** The derivation uses the velocities only through $\langle w_0w_0^T\rangle=TP$. Any orthonormal basis $U_1,\dots,U_M$ of the space without translations supplies this average without noise. Start from the minimum, $y_0=0$, with

$$
w_j^{\pm}=\pm\sqrt{MT}\,U_j,\qquad
\frac1{2M}\sum_{j,\pm}w_j^\pm(w_j^{\pm})^T=T\sum_jU_jU_j^T=TP .
$$

The basis can come from orthogonalizing random vectors against the three translations, so no eigenvector of $D$ is needed. The pairs of opposite sign remove the odd anharmonic term. With $\epsilon=\sqrt T$, a trajectory expands as $w(t)=\epsilon a_1+\epsilon^2a_2+\epsilon^3a_3+\dots$, while $w(0)=\epsilon b$. Then

$$
\frac{w(t)\cdot w(0)}{T}=a_1\cdot b+\epsilon\,a_2\cdot b+\epsilon^2a_3\cdot b+\dots ,
$$

and averaging over $\pm\epsilon$ leaves an error proportional to $T$.

Here $T$ is the temperature at launch. Averaged over time, half of the launch energy is potential, so the mean kinetic temperature is near $T/2$. In a small harmonic cell the kinetic energy keeps swinging about this mean. This does not affect the harmonic limit, but the coefficient of the order-$T$ error in general differs from the canonical one.

## The time step

Velocity Verlet with step $h$ gives, for one mode, $x_{n+1}-2x_n+x_{n-1}=-h^2\omega^2x_n$. Inserting $x_n=B\sin(n\Omega h)$ yields $2\cos\Omega h-2=-h^2\omega^2$, or

$$
\sin\frac{\Omega h}{2}=\frac{\omega h}{2},\qquad
\Omega-\omega\approx\frac{\omega^3h^2}{24}.
\tag{3}
$$

The Verlet velocity equals $(x_{n+1}-x_{n-1})/2h=(B/h)\sin(\Omega h)\cos(n\Omega h)$. A launch from $x_0=0$ thus gives $v_n=v_0\cos(n\Omega h)$: the frequency is shifted, but the weight is not.

To undo the shift, evaluate the transform at $\Omega(\omega)=(2/h)\arcsin(\omega h/2)$. Differentiating (3) gives $\cos(\Omega h/2)\,d\Omega=d\omega$, so the density must be multiplied by $d\Omega/d\omega=1/\cos(\Omega h/2)$. This restores line positions and areas. The width on the true axis becomes $\sigma\cos(\Omega h/2)$, smaller than $\sigma$ by the fraction $(\omega h)^2/8$.

## Force field and dynamical matrix

The silica model is a sum of squares:

$$
V=\frac k2\sum_b(r_b-r_b^0)^2+\frac12\sum_aK_a(c_a-c_a^0)^2+\frac{k_c}2\sum_p(R_p-R_p^0)^2 .
$$

The sums run over Si–O bonds, over O–Si–O and Si–O–Si angles with cosine $c_a$, and over close oxygen pairs in different tetrahedra. Rest values are those of the starting structure, so this structure is a minimum without stress.

Let $\mathbf d$ be the vector of a bond from Si to O, with length $r$ and direction $\mathbf n=\mathbf d/r$. Then $\partial r/\partial\mathbf d=\mathbf n$. For an angle between bonds 1 and 2, $c=\mathbf n_1\cdot\mathbf n_2$. At an oxygen both vectors point inward, and the two sign changes cancel. A change of $\mathbf d_1$ turns $\mathbf n_1$ by its part perpendicular to $\mathbf n_1$, divided by $r_1$. Hence

$$
\frac{\partial c}{\partial\mathbf d_1}=\frac{\mathbf n_2-c\,\mathbf n_1}{r_1}.
$$

The gradient $\partial V/\partial\mathbf d$ is added at the oxygen and subtracted at the silicon. Oxygen pairs are treated like bonds.

At the minimum every bracket in $V$ is zero, so $V''=\sum_s\kappa_s\nabla s\,\nabla s^T$, where $s$ runs over all lengths and cosines and $\kappa_s$ is the stiffness of each. There are no negative eigenvalues, but a displacement that changes no $s$ to first order costs no energy to second order. Numerically, $D$ follows from central differences of the gradient.

## Pseudocode

```
build the structure, bonds, angles and contacts
D     <- central differences of the gradient, mass-weighted
omega <- square roots of the nonzero eigenvalues of D
stop if an eigenvalue is negative beyond rounding
U     <- orthonormal basis orthogonal to the translations
for j = 1..M and sign = +1, -1:
    u <- 0;  v <- sign * sqrt(M*T) * m^(-1/2) * U_j;  v0 <- v
    for n = 0..n_steps:
        C[n] += sum(m * v0 * v) / (2*M)
        advance (u, v) by one velocity Verlet step
for each omega on the grid:
    Omega <- (2/h) * arcsin(omega*h/2)
    S <- h * sum_n C[n] * exp(-(sigma*n*h)^2/2) * cos(Omega*n*h)
         (the n = 0 term counts one half)
    g[omega] <- 2*S / (pi*T*cos(Omega*h/2))
compare C/T with sum_k cos(Omega_k*t), and g with the broadened lines
```

**Cost.** With short-range forces one gradient costs $O(N)$. The $2M$ launches over $n_t$ steps cost $O(N^2n_t)$. Building $D$ takes $6N$ gradients, or $O(N^2)$, and diagonalizing it $O(N^3)$. For frequencies alone in a small cell the matrix is cheaper. The velocity route needs no second derivatives and, with canonical starts, can be continued to temperatures where the harmonic picture fails. In a large cell, $R$ independent starts with Gaussian random velocities can replace the full basis, at the price of noise in the weight of each mode. If each run is correlated only with its starting velocity, as in the pseudocode, the weight is the mean square of $R$ Gaussian numbers and its relative noise is $\sqrt{2/R}$. Canonical starts averaged over time origins reduce this to the $1/\sqrt R$ found above.

**Stability.** Equation (3) has a real solution only for $\omega h\le2$, and the step must stay below that limit.

## Worked example: a crystalline silica network

The cell holds 12 atoms of alpha-cristobalite, with rounded coordinates and rough force constants. Its sides are 5.00 and 6.90 Å, the Si–O lengths 1.588 to 1.623 Å and the Si–O–Si angle 146.9°. There are $M=3\cdot12-3=33$ vibrations and $2M=66$ launches per temperature. The step is 1 fs and $\sigma=0.50$ meV.

With $\hbar=658.2$ meV fs, the run of 6583 fs ends at $\sigma t/\hbar=0.50\cdot6583/658.2=5.0$, where the window has fallen to $e^{-12.5}\approx4\times10^{-6}$.

**Time step.** The highest level of the matrix is 133.52 meV, or 1077 cm$^{-1}$. It has $\omega h=133.52/658.2=0.203$, so the shift from (3) is $133.52\cdot0.203^2/24=0.23$ meV, as printed. By the end of the run this is a phase of $0.23\cdot6583/658.2=2.3$ rad. Leaving out the correction gives an error of up to 0.287 in $C(t)/C(0)$. For this level the stability limit is $h=2/0.203\approx10$ fs.

**The limit.** With corrected frequencies the largest error in $C(t)/C(0)$ is $3.3\times10^{-5}$ for launches at 0.01 K and $1.3\times10^{-4}$ at 0.04 K. The root-mean-square errors have the ratio 3.999, against the value 4 expected of an error linear in $T$. Step and run length are the same in both cases. Extended to 300 K, the linear law would give an error near one, where a leading-order estimate can no longer be trusted. Agreement over this whole time window is a low-temperature statement.

**The density.** The area is 33.0000 modes. Nine levels lie more than $5\sigma$ from their neighbours, and their peak positions agree with the matrix to $2\times10^{-5}$ meV. The curves differ by at most 0.41% of the highest peak. The narrowing by $(\omega h)^2/8=0.203^2/8=0.5\%$ is an error of this size.

**One trajectory.** The time-averaged correlation of a single 0.01 K run, divided by its harmonic value at zero lag, differs from the form with its own mode energies by 0.0005 (root mean square). It differs from the form with equal energies by 0.138.

**A soft mode.** Without the oxygen contacts the lowest level is 0.74 meV; with them it is 9.38 meV. The harmonic mean-square amplitude of a mode is $\langle y_k^2\rangle=T/\omega_k^2$, so at equal temperature it is $(9.38/0.74)^2\approx160$ times larger for the softer level. A nearly free mode therefore pushes the harmonic regime to much lower temperatures. If the two routes disagree, the lowest level should be examined before the code is blamed. Lowering $T$ without end is no remedy, because displacements shrink as $\sqrt T$ while rounding errors in the bond vectors do not.

## Quantum weights and heat capacity

For a quantum oscillator the velocity operator evolves as $w(t)=w\cos\omega t-\omega y\sin\omega t$. In thermal equilibrium $\langle yw+wy\rangle=d\langle y^2\rangle/dt=0$, so the symmetrized correlation is

$$
\langle w^2\rangle\cos\omega t=\frac\omega2\coth\frac{\omega}{2T}\,\cos\omega t .
$$

For $T\gg\omega$ the weight tends to the classical $T$. For $T\ll\omega$ it tends to $\omega/2$, the zero-point value. Dividing each mode by its weight returns the same harmonic density in both limits.

At 300 K, where $k_BT=25.85$ meV, the highest mode has $x=\omega/2T=133.52/51.70=2.58$. Its quantum weight is $x\coth x=2.61$ times the classical one.

The density can thus come from classical motion while the occupation is quantum. The mean energy of a mode is $(\omega/2)\coth x$. With $dx/dT=-x/T$ and $\omega/2=xT$, its derivative is $xT\cdot(x/T)/\sinh^2x$, so

$$
C_V=\int_0^\infty g(\omega)\left(\frac{x}{\sinh x}\right)^2d\omega .
$$

At 300 K the velocity density and the matrix both give 4.781 $k_B$ per SiO$_2$. The classical value for this cell is $33/4=8.25\,k_B$.

This agreement checks the algorithm, not the size of the cell. A 96-atom cell gives 5.43 $k_B$ per SiO$_2$, or 45.2 J/(mol K). The small cell leaves out three translations per four SiO$_2$ units, the larger one three per 32. In the extended crystal these missing motions are replaced by long-wavelength vibrations that store heat. The lowest level also falls, from 9.38 to 7.68 meV. The larger cell is not fully converged either. A sum over a dense mesh of wavevectors gives 5.53 $k_B$ per SiO$_2$, or 45.9 to 46.0 J/(mol K). The remaining $0.09\,k_B$ matches the $3/32$ of the translations still left out.

## The model beside real silica

Measured heat capacities of silica near room temperature are roughly 45 J/(mol K), and its strongest infrared stretching band lies near 1100 cm$^{-1}$. The heat capacity of the 96-atom cell and the highest level of the model come close to these values, but with rough force constants that is no evidence of accuracy. The oxide in a device is a glass. Its spread of angles, its interface defects and its thermal expansion are absent here, and their effect has not been computed.

Silica is also polar, and the springs leave out the long-range field of a longitudinal vibration. With rough charges of $+3.4e$ on Si and $-1.7e$ on O and an electronic permittivity of 2.3, adding that field along $c$ raises the highest level from 133.5 to 148.2 meV, or by 11%.

Anharmonicity was sized by launches at 600 K, whose later mean kinetic temperature was 299 K. In this run the centroid of all levels above 77 meV moved by $-0.1$ meV. The size of so small a shift depends on the random launch directions. Six other sets of directions gave shifts between $-0.02$ and $-0.14$ meV, all downward, with a mean near $-0.07$ meV. The cell was also fixed and the launch not canonical. A small centroid shift does not exclude larger shifts or broadening of single levels. The full set of values is in the numerical output.

## Computed values

```
cell a, c: 5.00, 6.90 angstrom; atoms 12; vibrations 33
fractional coordinates: Si u 0.30; O (0.24, 0.1, 0.18)
masses Si, O: 28.09, 16.00 u
Si-O lengths: 1.588 to 1.623 angstrom
O-Si-O angles: 109.0 to 111.0 deg
Si-O-Si angle: 146.9 deg
O-O contacts: 24 per cell, 3.72 to 3.97 angstrom
bond, contact stiffness: 25.0, 0.10 eV/angstrom^2
angle stiffness O-Si-O, Si-O-Si: 6.0, 3.0 eV
time step 1.0 fs; run length 6583 fs; trajectories per T 66
Gaussian width sigma: 0.50 meV
distinct harmonic levels: 25; values in meV:
  9.38 16.01 20.80 24.86 32.45 33.61 41.16 45.73 46.13
  50.34 57.41 57.88 58.25 59.99 68.07 86.85 89.21 90.00
  91.35 109.89 125.10 132.77 132.97 133.11 133.52
highest level: 133.52 meV = 1077 cm^-1
lowest level without, with contacts: 0.74, 9.38 meV
Verlet shift of highest level: 0.230 meV
launch 0.01 K: C(t)/C(0) error max 3.26e-05, rms 8.50e-06
launch 0.04 K: C(t)/C(0) error max 1.31e-04, rms 3.40e-05
ratio of rms errors, 0.04 K to 0.01 K: 3.999
max error at 0.01 K without Verlet correction: 0.287
density curve: max error / highest peak 4.10e-03
area of velocity density: 33.0000 modes
isolated peaks: 9; largest position error 0.00002 meV
  peak from velocities 9.3823 meV, from matrix 9.3823 meV
  peak from velocities 16.0086 meV, from matrix 16.0086 meV
  peak from velocities 20.8046 meV, from matrix 20.8046 meV
  peak from velocities 24.8563 meV, from matrix 24.8563 meV
  peak from velocities 41.1617 meV, from matrix 41.1617 meV
  peak from velocities 50.3385 meV, from matrix 50.3385 meV
single run: rms error with own mode energies 0.0005
single run: rms error with equal mode energies 0.1384
heat capacity at 300 K from velocities: 4.7807 k_B per SiO2
heat capacity at 300 K from matrix: 4.7807 k_B per SiO2
96-atom cell heat capacity: 5.4329 k_B per SiO2 = 45.17 J/(mol K)
lowest level, 12 and 96 atoms: 9.38, 7.68 meV
highest mode at 300 K: quantum/classical weight 2.612
hot launch 600 K: later kinetic temperature 299 K
hot launch: relative total-energy error 2.06e-03
highest band starts above 77.46 meV; smoothing 3.0 meV
band centroid, cold and hot: 113.24, 113.14 meV
band centroid shift, hot minus cold: -0.10 meV
rough Si charge 3.4 e, O charge -1.7 e, permittivity 2.3
highest level with polar field along c: 148.22 meV
```
